**Hydrogen 2s photoionization: a node without a Cooper minimum**

The program tests the closed form of the radial dipole amplitude $R(k)$ from hydrogen 2s to the p continuum, where $k$ is the electron wave number in inverse bohr and continuum waves are normalized per hartree. At six electron energies from 0.1 to 88.4 eV it asserts that direct quadrature with Coulomb functions gives a positive amplitude and agrees with the formula; the largest relative difference printed is $6\times10^{-8}$. It also asserts the orthogonality of 2p to the continuum, the agreement of length and velocity forms, and the closure and oscillator-strength sums. On a grid of wave numbers, the logarithmic slope of the cross section is asserted to lie below its negative analytic bound. A control with an added repulsion $2/r^2$ in the p channel keeps the same 2s orbital, but its length-form amplitude changes sign at 3.4014 eV. That position belongs to the length form: with different potentials in the two channels, the length and velocity forms need not agree, and the control's velocity form is not zero at this energy. For hydrogen itself, the cross section falls from 14.78 Mb at threshold to 2.90 kb at a photon wavelength of 13.5 nm. The program also prints size estimates for quadrupole absorption, relativity, nuclear recoil and 2s–2p mixing in a stray field.

## Numerical check

```python
"""
Result under test: the hydrogen 2s -> kp radial dipole amplitude
  R(k) = 256 sqrt(2) sqrt(1+k^2) (1+4k^2)^-3 exp(-(2/k) atan(2k))
         / sqrt(1-exp(-2 pi/k))
is positive at every electron energy k^2/2 > 0, despite the 2s node.
Atomic units: r in bohr, k in 1/bohr, energy in hartree. Continuum waves
are normalized per hartree. The control adds 2/r^2 to the p channel only,
which turns its radial wave into the Coulomb wave of index 2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre, jn_zeros, jv, zeta

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
alpha = const.fine_structure
bohr2_Mb = bohr_m**2 / 1e-22

# Gauss-Legendre grid split at the 2s node
x_in, w_in = np.polynomial.legendre.leggauss(24)
x_out, w_out = np.polynomial.legendre.leggauss(150)
r = np.concatenate((x_in + 1, 31 + 29 * x_out))
w = np.concatenate((w_in, 29 * w_out))
inner = r < 2


def orbital_2s(x):
    return x * (1 - x / 2) * np.exp(-x / 2) / np.sqrt(2)


P2s = orbital_2s(r)
P2p = r**2 * np.exp(-r / 2) / np.sqrt(24)


def continuum_wave(index, k):
    values = [float(mp.re(mp.coulombf(index, -1 / k, k * x))) for x in r]
    return np.sqrt(2 / (np.pi * k)) * np.array(values)


def amplitude_formula(k):
    return (256 * np.sqrt(2) * np.sqrt(1 + k*k) / (1 + 4*k*k)**3
            * np.exp(-2 / k * np.arctan(2*k))
            / np.sqrt(-np.expm1(-2 * np.pi / k)))


def control_formula(k):
    eta = -1 / k
    c0 = np.sqrt((2 * np.pi / k) / (-np.expm1(-2 * np.pi / k)))
    c2 = c0 * np.sqrt(1 + eta**2) * np.sqrt(4 + eta**2) / 30
    laplace = 120 * np.exp(-2 / k * np.arctan(2*k)) / (k*k + 0.25)**3
    return (c2 * k**3 / np.sqrt(np.pi * k) * laplace
            * (k*k - 0.25) / (k*k + 0.25))


def cross_section_Mb(k, amplitude):
    omega = (k*k + 0.25) / 2
    return 4 * np.pi**2 * alpha / 3 * omega * amplitude**2 * bohr2_Mb


# Normalization and node of the initial orbital
assert abs(np.sum(w * P2s**2) - 1) < 1e-9
assert orbital_2s(1.999) > 0 > orbital_2s(2.001)

# Threshold waves: Bessel limits of the Coulomb functions
wave0 = np.sqrt(2*r) * jv(3, np.sqrt(8*r))
control0 = np.sqrt(2*r) * jv(5, np.sqrt(8*r))
parts0 = w * P2s * r * wave0
threshold_in, threshold_out = parts0[inner].sum(), parts0[~inner].sum()
threshold = threshold_in + threshold_out
threshold_control = np.sum(w * P2s * r * control0)
assert abs(threshold - 256 * np.sqrt(2) * np.exp(-4)) < 1e-6
assert threshold_in > 0 and threshold_out > 0
assert threshold_control < 0
node_p = jn_zeros(3, 1)[0]**2 / 8
node_control = jn_zeros(5, 1)[0]**2 / 8
outer_peak = minimize_scalar(lambda x: x * orbital_2s(x),
                             bounds=(3, 15), method="bounded").x
assert node_p < outer_peak < node_control

# Positive energies: definition by quadrature against the closed forms
wavelength_nm = 13.5
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
binding_eV = hartree_eV / 8
energies_eV = [0.1, 1.0, binding_eV, 10.0, 30.0, photon_eV - binding_eV]
velocity_source = (-r + r**2 / 4) * np.exp(-r / 2) / np.sqrt(2)
rows = []
worst_relative = worst_overlap = 0.0
for energy in energies_eV:
    k = np.sqrt(2 * energy / hartree_eV)
    p_wave = continuum_wave(1, k)
    d_wave = continuum_wave(2, k)
    parts = w * P2s * r * p_wave
    total = parts.sum()
    control = np.sum(w * P2s * r * d_wave)
    overlap = np.sum(w * P2p * p_wave)
    velocity = np.sum(w * velocity_source * p_wave)
    omega = (k*k + 0.25) / 2
    relative = abs(total / amplitude_formula(k) - 1)
    worst_relative = max(worst_relative, relative)
    worst_overlap = max(worst_overlap, abs(overlap))
    assert total > 0 and relative < 1e-5
    assert abs(overlap) < 1e-7
    assert abs(velocity / (-omega * total) - 1) < 1e-5
    assert abs(control - control_formula(k)) < 1e-6
    rows.append((energy, parts[inner].sum(), parts[~inner].sum(), total,
                 cross_section_Mb(k, total), control))
k_euv, omega_euv, amplitude_euv = k, omega, total
quadrupole_radial = np.sum(w * P2s * r**2 * d_wave)
assert abs(rows[2][5]) < 1e-7
assert rows[1][5] < 0 < rows[3][5]
assert all(a[4] > b[4] for a, b in zip(rows, rows[1:]))

# Strict fall of the cross section, tested against its analytic bound
k_grid = np.geomspace(0.02, 50, 400)
step = 1e-4 * k_grid
log_sigma = lambda q: np.log(cross_section_Mb(q, amplitude_formula(q)))
slope = (log_sigma(k_grid + step) - log_sigma(k_grid - step)) / (2 * step)
assert np.all(slope < -20 / 3 * k_grid / (1 + 4 * k_grid**2))
k_high = 1e5
assert abs(amplitude_formula(k_high) * k_high**4.5
           * np.sqrt(np.pi) / 4 - 1) < 1e-3

# Closure and oscillator-strength sum, including bound p states
last_n = 40
bound_square = bound_strength = 0.0
for n in range(2, last_n + 1):
    rho = 2 * r / n
    norm = np.sqrt((2 / n)**3 / (2 * n**2 * (n**2 - 1)))
    bound_wave = norm * r * rho * np.exp(-rho / 2)
    bound_wave *= eval_genlaguerre(n - 2, 3, rho)
    square = np.sum(w * P2s * r * bound_wave)**2
    strength = 2 / 3 * (1 / 8 - 1 / (2 * n**2)) * square
    bound_square += square
    bound_strength += strength
tail = last_n**3 * zeta(3, last_n + 1)
bound_square += square * tail
bound_strength += strength * tail
continuum_square = quad(lambda q: q * amplitude_formula(q)**2,
                        0, np.inf, epsabs=1e-9)[0]
continuum_strength = quad(
    lambda q: q * (q*q + 0.25) / 3 * amplitude_formula(q)**2,
    0, np.inf, epsabs=1e-9)[0]
mean_r2 = np.sum(w * r**2 * P2s**2)
closure_sum = bound_square + continuum_square
strength_sum = bound_strength + continuum_strength
assert abs(closure_sum - mean_r2) < 1e-3
assert abs(strength_sum - 1) < 1e-4

# Sizes of neglected effects at the lithographic wavelength
quadrupole_ratio = ((alpha * omega_euv * quadrupole_radial)**2
                    / (20 * amplitude_euv**2))
speed_squared = (alpha * k_euv)**2
mass_ratio = const.m_e / const.m_p
field_V_cm = 10.0
interval_GHz = 1.0  # rough size of the 2s-2p(1/2) interval
coupling_J = np.sqrt(3) * const.e * bohr_m * field_V_cm * 100
mixing = (coupling_J / (const.h * interval_GHz * 1e9))**2
assert max(quadrupole_ratio, speed_squared, mass_ratio, mixing) < 0.05

print(f"2s binding energy: {binding_eV:.4f} eV")
print(f"2s radial node: {2 * bohr_m * 1e9:.4f} nm")
print(f"outer peak of r*P2s: {outer_peak:.3f} bohr")
print(f"first threshold p-wave node: {node_p:.3f} bohr")
print(f"first threshold control-wave node: {node_control:.3f} bohr")
print("Amplitudes below: bohr/sqrt(hartree)")
print(f"threshold inner-lobe amplitude: {threshold_in:.5f}")
print(f"threshold outer-lobe amplitude: {threshold_out:.5f}")
print(f"threshold total amplitude: {threshold:.5f}")
print(f"threshold control amplitude: {threshold_control:.5f}")
sigma0 = 4 * np.pi**2 * alpha / 3 / 8 * threshold**2 * bohr2_Mb
print(f"threshold cross section: {sigma0:.3f} Mb")
print("energy/eV    inner      outer      total    sigma/Mb   control")
for e, a, b, c, s, d in rows:
    d_clean = 0.0 if abs(d) < 1e-7 else d
    print(f"{e:8.4f} {a:10.6f} {b:10.6f} {c:10.6f} {s:10.6f} {d_clean:10.6f}")
print(f"control length-form amplitude zero, quadrature residual: {abs(rows[2][5]):.1e}")
print(f"largest relative amplitude error: {worst_relative:.1e}")
print(f"largest 2p-continuum overlap: {worst_overlap:.1e} hartree^-1/2")
print(f"closure sum: {closure_sum:.4f} bohr^2")
print(f"direct mean r^2: {mean_r2:.4f} bohr^2")
print(f"bound oscillator strength: {bound_strength:.5f} (dimensionless)")
print(f"continuum oscillator strength: {continuum_strength:.5f} (dimensionless)")
print(f"total oscillator strength: {strength_sum:.5f} (dimensionless)")
print(f"example wavelength: {wavelength_nm:.1f} nm")
print(f"example photon energy: {photon_eV:.3f} eV")
print(f"example electron wave number k: {k_euv:.4f} 1/bohr")
print(f"example cross section: {rows[-1][4] * 1000:.4f} kb")
print(f"threshold/example cross-section ratio: {sigma0 / rows[-1][4]:.0f}")
print(f"quadrupole/dipole cross-section ratio: {quadrupole_ratio:.2e}")
print(f"electron (v/c)^2: {speed_squared:.2e}")
print(f"electron/proton mass ratio: {mass_ratio:.2e}")
print(f"chosen stray field: {field_V_cm:.0f} V/cm")
print(f"rough 2s-2p(1/2) interval: {interval_GHz:.0f} GHz")
print(f"estimated 2p admixture probability: {mixing:.1e}")
print("every check passed")
```

Running it gives:

```
2s binding energy: 3.4014 eV
2s radial node: 0.1058 nm
outer peak of r*P2s: 6.828 bohr
first threshold p-wave node: 5.088 bohr
first threshold control-wave node: 9.617 bohr
Amplitudes below: bohr/sqrt(hartree)
threshold inner-lobe amplitude: 0.12031
threshold outer-lobe amplitude: 6.51066
threshold total amplitude: 6.63097
threshold control amplitude: -6.63097
threshold cross section: 14.780 Mb
energy/eV    inner      outer      total    sigma/Mb   control
  0.1000   0.120555   6.220263   6.340818  13.912033  -6.065881
  1.0000   0.122616   4.308704   4.431320   8.541118  -2.750267
  3.4014   0.127148   2.059326   2.186474   3.213918   0.000000
 10.0000   0.134117   0.550664   0.684780   0.621025   0.669261
 30.0000   0.129234  -0.000500   0.128734   0.054702   0.321246
 88.4387   0.061041  -0.043163   0.017877   0.002901   0.086014
control length-form amplitude zero, quadrature residual: 5.3e-09
largest relative amplitude error: 6.0e-08
largest 2p-continuum overlap: 1.2e-10 hartree^-1/2
closure sum: 42.0001 bohr^2
direct mean r^2: 42.0000 bohr^2
bound oscillator strength: 0.64891 (dimensionless)
continuum oscillator strength: 0.35109 (dimensionless)
total oscillator strength: 1.00000 (dimensionless)
example wavelength: 13.5 nm
example photon energy: 91.840 eV
example electron wave number k: 2.5495 1/bohr
example cross section: 2.9007 kb
threshold/example cross-section ratio: 5095
quadrupole/dipole cross-section ratio: 2.67e-04
electron (v/c)^2: 3.46e-04
electron/proton mass ratio: 5.45e-04
chosen stray field: 10 V/cm
rough 2s-2p(1/2) interval: 1 GHz
estimated 2p admixture probability: 4.9e-04
every check passed
```
